# Mirror-even and mirror-odd blocks of an eleven-orbital 2H monolayer: a program that tests the result

```python
"""Mirror separation of the eleven-orbital model of a spinless 2H monolayer.

Result under test: with metal d orbitals and p orbitals on chalcogens at heights
+h and -h above the same in-plane point, one fixed unitary matrix splits H(k)
into a 6x6 (mirror-even) and a 5x5 (mirror-odd) block at every wavevector k.
Symbols: a lattice constant (nm), h chalcogen height (nm), k wavevector (1/nm),
D tensors of the d orbitals (order z2, xy, x2-y2, xz, yz), m = diag(1,1,-1),
V two-centre integrals (eV); species M = metal, X = chalcogen.
Orbital order: five d, then p_x p_y p_z of the top, then of the bottom chalcogen.
"""
import numpy as np
from scipy import constants as const

a, h = 0.32, 0.16
bond = np.sqrt(a**2 / 3 + h**2)
V = dict(pds=3.7, pdp=-1.2, dds=-0.9, ddp=0.25, ddd=0.25, pps=1.2, ppp=-0.5)
e_z2, e_xy, e_xz, e_px, e_pz = -1.1, -1.5, 0.0, -3.6, -6.9
onsite_d = np.array([e_z2, e_xy, e_xy, e_xz, e_xz])
onsite_p = np.array([e_px, e_px, e_pz])
onsite = np.diag(np.concatenate([onsite_d, onsite_p, onsite_p]))

q = np.sqrt(3) / 2
D = np.zeros((5, 3, 3))
D[0] = np.diag([-0.5, -0.5, 1.0])
D[1, 0, 1] = D[1, 1, 0] = q
D[2] = np.diag([q, -q, 0.0])
D[3, 0, 2] = D[3, 2, 0] = q
D[4, 1, 2] = D[4, 2, 1] = q
m = np.diag([1.0, 1.0, -1.0])


def two_centre(si, sj, u, W):
    """Hopping matrix from species si at the origin to sj in direction u."""
    uu = np.outer(u, u)
    if si == sj == "X":
        return W["pps"] * uu + W["ppp"] * (np.eye(3) - uu)
    Du = D @ u
    s = Du @ u
    if si == sj == "M":
        sig = np.outer(s, s)
        pi = 4 / 3 * (Du @ Du.T - sig)
        return W["dds"] * sig + W["ddp"] * pi + W["ddd"] * (np.eye(5) - sig - pi)
    us = np.outer(u, s)
    pd = W["pds"] * us + W["pdp"] * 2 / np.sqrt(3) * (Du.T - us)
    return pd if si == "X" else -pd.T


# --- angular formulas against two-centre integrals of Gaussian orbitals
def angular(species, r):
    return r if species == "X" else np.einsum("na,dab,nb->nd", r, D, r)


def gaussian_integral(si, sj, u, separation=1.3):
    x, w = np.polynomial.hermite.hermgauss(6)
    grid = np.array(np.meshgrid(x, x, x, indexing="ij")).reshape(3, -1).T
    weight = np.einsum("i,j,k->ijk", w, w, w).ravel()
    R = separation * u
    r = R / 2 + grid / np.sqrt(2)
    return angular(si, r).T @ (weight[:, None] * angular(sj, r - R))


z_axis = np.array([0.0, 0.0, 1.0])
PP, DD, PD = [gaussian_integral(*s, z_axis) for s in ("XX", "MM", "XM")]
W_gauss = dict(pps=PP[2, 2], ppp=PP[0, 0], dds=DD[0, 0], ddp=DD[3, 3],
               ddd=DD[1, 1], pds=PD[2, 0], pdp=PD[0, 3])
tilted = np.array([0.48, -0.60, 0.64])
tilted /= np.linalg.norm(tilted)
err_angular = max(np.abs(gaussian_integral(*s, tilted)
                         - two_centre(*s, tilted, W_gauss)).max()
                  for s in ("XX", "MM", "XM", "MX"))
assert err_angular < 1e-10

# --- crystal assembled from atomic positions
a1 = a * np.array([1.0, 0.0, 0.0])
a2 = a * np.array([0.5, q, 0.0])
tau = (a1 + a2) / 3
up = h * z_axis
sites_2H = [("M", np.zeros(3)), ("X", tau + up), ("X", tau - up)]
sites_1T = [("M", np.zeros(3)), ("X", tau + up), ("X", -tau - up)]
part = [slice(0, 5), slice(5, 8), slice(8, 11)]


def strength(si, sj, dist, decay):
    first = a if si == sj else bond
    if decay is None:
        return 1.0 if abs(dist / first - 1) < 0.1 else 0.0
    return np.exp(-(dist - first) / decay)


def bond_list(sites, decay=None, reach=2):
    vectors, matrices = [], []
    for i, (si, ri) in enumerate(sites):
        for j, (sj, rj) in enumerate(sites):
            for n1 in range(-reach, reach + 1):
                for n2 in range(-reach, reach + 1):
                    d = rj + n1 * a1 + n2 * a2 - ri
                    dist = np.linalg.norm(d)
                    if dist < 1e-9:
                        continue
                    f = strength(si, sj, dist, decay)
                    if f == 0.0:
                        continue
                    T = np.zeros((11, 11))
                    T[part[i], part[j]] = f * two_centre(si, sj, d / dist, V)
                    vectors.append(d[:2])
                    matrices.append(T)
    return np.array(vectors), np.array(matrices)


def hamiltonian(k, bonds):
    return onsite + np.tensordot(np.exp(1j * bonds[0] @ k), bonds[1], axes=1)


# --- reflection and mirror-adapted basis
mirror = np.zeros((11, 11))
mirror[:5, :5] = 2 / 3 * np.einsum("iab,bc,jcd,da->ij", D, m, D, m)
mirror[5:8, 8:11] = mirror[8:11, 5:8] = m


def adapted_basis(sign):
    U = np.zeros((11, 11))
    U[:3, :3] = np.eye(3)
    U[3:5, 6:8] = np.eye(2)
    U[5:8, 3:6] = U[5:8, 8:11] = np.eye(3) / np.sqrt(2)
    U[8:11, 3:6] = sign / np.sqrt(2)
    U[8:11, 8:11] = -sign / np.sqrt(2)
    return U


U = adapted_basis(m)
U_wrong = adapted_basis(np.eye(3))
assert np.allclose(U.T @ U, np.eye(11), atol=1e-14)
assert np.allclose(U.T @ mirror @ U, np.diag([1] * 6 + [-1] * 5), atol=1e-14)
mirror_values = np.linalg.eigvalsh(mirror)
n_even, n_odd = int(np.sum(mirror_values > 0)), int(np.sum(mirror_values < 0))


def parity_coupling(H, basis=U):
    return np.abs((basis.T @ H @ basis)[:6, 6:]).max()


# --- reduced blocks written from the metal plane, the top chalcogen plane and
#     the vertical bond between top and bottom chalcogen
angles = np.deg2rad([30.0, 150.0, 270.0])
to_top = np.array([[a / np.sqrt(3) * np.cos(t), a / np.sqrt(3) * np.sin(t), h]
                   for t in angles])
half_star = [a1, a2, a2 - a1]


def reduced_blocks(k):
    dd = np.diag(onsite_d).astype(complex)
    pp = np.diag(onsite_p).astype(complex)
    for R in half_star:
        c = 2 * np.cos(k @ R[:2])
        dd += c * two_centre("M", "M", R / a, V)
        pp += c * two_centre("X", "X", R / a, V)
    dp = np.sqrt(2) * sum(np.exp(1j * k @ d[:2]) * two_centre("M", "X", d / bond, V)
                          for d in to_top)
    vertical = np.diag([V["ppp"], V["ppp"], -V["pps"]])
    even = np.block([[dd[:3, :3], dp[:3]], [dp[:3].conj().T, pp + vertical]])
    odd = np.block([[dd[3:, 3:], dp[3:]], [dp[3:].conj().T, pp - vertical]])
    return even, odd


bonds = bond_list(sites_2H)
bonds_long = bond_list(sites_2H, decay=0.05, reach=3)
rng = np.random.default_rng(7)
random_k = rng.uniform(-30, 30, (300, 2))
worst = worst_long = worst_block = 0.0
for k in random_k:
    H = hamiltonian(k, bonds)
    assert np.allclose(H, H.conj().T, atol=1e-12)
    worst = max(worst, parity_coupling(H))
    worst_long = max(worst_long, parity_coupling(hamiltonian(k, bonds_long)))
    HU = U.T @ H @ U
    even, odd = reduced_blocks(k)
    worst_block = max(worst_block, np.abs(HU[:6, :6] - even).max(),
                      np.abs(HU[6:, 6:] - odd).max())
assert max(worst, worst_long, worst_block) < 1e-11

# --- reduced blocks against a periodic real-space crystal of N x N cells
N = 4
atoms = [(s, r + i * a1 + j * a2) for i in range(N) for j in range(N)
         for s, r in sites_2H]
sizes = [5 if s == "M" else 3 for s, _ in atoms]
start = np.concatenate([[0], np.cumsum(sizes)])
H_real = np.kron(np.eye(N * N), onsite)
images = [N * (i * a1 + j * a2) for i in (-1, 0, 1) for j in (-1, 0, 1)]
for i, (si, ri) in enumerate(atoms):
    for j, (sj, rj) in enumerate(atoms):
        for shift in images:
            d = rj + shift - ri
            dist = np.sqrt(d @ d)
            if dist > 1e-9 and strength(si, sj, dist, None) > 0:
                H_real[start[i]:start[i + 1], start[j]:start[j + 1]] += \
                    two_centre(si, sj, d / dist, V)
reciprocal = 2 * np.pi * np.linalg.inv(np.array([a1[:2], a2[:2]])).T
levels = []
for i in range(N):
    for j in range(N):
        for block in reduced_blocks(np.array([i, j]) / N @ reciprocal):
            levels.extend(np.linalg.eigvalsh(block))
err_real = np.abs(np.sort(levels) - np.linalg.eigvalsh(H_real)).max()
assert err_real < 1e-10

# --- example wavevector and controls that must mix the parities
k0 = np.array([3.0, 5.0])
H0 = hamiltonian(k0, bonds)
H0U = U.T @ H0 @ U
even0, odd0 = [np.linalg.eigvalsh(b) for b in reduced_blocks(k0)]
mix_wrong = parity_coupling(H0, U_wrong)
mix_1T = parity_coupling(hamiltonian(k0, bond_list(sites_1T)))
assert mix_wrong > 0.1 and mix_1T > 0.1

# --- hand solution at the zone centre
n, s2 = h / bond, 1 - (h / bond)**2
g_d = e_z2 + 6 * (V["dds"] / 4 + 3 * V["ddd"] / 4)
g_p = e_pz + 6 * V["ppp"] - V["pps"]
g_c = 3 * np.sqrt(2) * n * ((n**2 - s2 / 2) * V["pds"] + np.sqrt(3) * s2 * V["pdp"])
root = np.sqrt((g_d - g_p)**2 / 4 + g_c**2)
g_low, g_high = (g_d + g_p) / 2 - root, (g_d + g_p) / 2 + root
g_alone = e_pz + 6 * V["ppp"] + V["pps"]
gamma_levels = np.linalg.eigvalsh(hamiltonian(np.zeros(2), bonds))
for value in (g_low, g_high, g_alone):
    assert np.abs(gamma_levels - value).min() < 1e-11

# --- zone corner and grid over the zone (seven filled bands per spin)
K = np.array([4 * np.pi / (3 * a), 0.0])
HK = hamiltonian(K, bonds)
EK, CK = np.linalg.eigh(HK)
gap_K = EK[7] - EK[6]
parity_K = [np.real(CK[:, b].conj() @ mirror @ CK[:, b]) for b in (6, 7)]
E_even, E_odd = [], []
for i in range(24):
    for j in range(24):
        be, bo = reduced_blocks(np.array([i, j]) / 24 @ reciprocal)
        E_even.append(np.linalg.eigvalsh(be))
        E_odd.append(np.linalg.eigvalsh(bo))
E_even, E_odd = np.array(E_even), np.array(E_odd)
E_all = np.sort(np.hstack([E_even, E_odd]), axis=1)
filled_even = (E_even < (E_all[:, 6] + E_all[:, 7])[:, None] / 2).sum(axis=1)
gap_grid = E_all[:, 7].min() - E_all[:, 6].max()

# --- neglected effect: spin-orbit coupling, lambda L.S with S = sigma/2
lam_M, lam_X = 0.08, 0.05
eps = np.zeros((3, 3, 3))
for i, j, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, l], eps[i, l, j] = 1.0, -1.0
L_p = -1j * eps
L_d = np.array([2 / 3 * np.einsum("iab,jba->ij", D, Lc @ D - D @ Lc) for Lc in L_p])
assert np.allclose(sum(L @ L for L in L_d), 6 * np.eye(5), atol=1e-13)
assert np.allclose(L_d[0] @ L_d[1] - L_d[1] @ L_d[0], 1j * L_d[2], atol=1e-13)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
so_terms = []
for c in range(3):
    L = np.zeros((11, 11), complex)
    L[:5, :5] = lam_M * L_d[c]
    L[5:8, 5:8] = L[8:, 8:] = lam_X * L_p[c]
    so_terms.append(np.kron(L, pauli[c]) / 2)
so_flip = so_terms[0] + so_terms[1]
M_orb, M_spin = np.kron(mirror, np.eye(2)), np.kron(mirror, pauli[2])


def commutator(A, B):
    return np.abs(A @ B - B @ A).max()


H_spin0 = np.kron(H0, np.eye(2))
assert commutator(M_spin, H_spin0 + sum(so_terms)) < 1e-12
assert commutator(M_orb, H_spin0 + so_terms[2]) < 1e-12
assert commutator(M_orb, H_spin0 + sum(so_terms)) > 1e-3
HK_spin = np.kron(HK, np.eye(2))
E_so = np.linalg.eigvalsh(HK_spin + sum(so_terms))
E_so_z = np.linalg.eigvalsh(HK_spin + so_terms[2])
split_v, split_c = E_so[13] - E_so[12], E_so[15] - E_so[14]
flip_shift = np.abs(E_so - E_so_z)[12:16].max()
U_spin = np.kron(U, np.eye(2))
flip_coupling = np.abs((U_spin.T @ so_flip @ U_spin)[:12, 12:]).max()

# --- neglected effect: perpendicular field (1 MV/cm = 1e8 V/m)
field = 1e8
step = field * h * 1e-9
tilt = np.diag([0.0] * 5 + [step] * 3 + [-step] * 3)
mix_field = parity_coupling(H0 + tilt)
assert abs(mix_field - step) < 1e-12


def gap_at_K(H):
    E = np.linalg.eigvalsh(H)
    return E[7] - E[6]


shift_field = gap_at_K(HK + tilt) - gap_K
shift_double = gap_at_K(HK + 2 * tilt) - gap_K
assert abs(shift_double / shift_field - 4) < 0.04

# --- neglected effect: vibration of the metal against the chalcogens
# rms of one cell's oscillator (reduced mass), zero-point plus thermal motion;
# a uniform shift of the metal plane stands in for this local motion, with the
# two-centre integrals held fixed
quantum, mass_u, temperature = 0.05, 40.0, 300.0
omega = quantum * const.e / const.hbar
kT = const.k * temperature / const.e
rms = np.sqrt(const.hbar / (2 * mass_u * const.atomic_mass * omega)
              / np.tanh(quantum / (2 * kT))) * 1e9
sites_moved = [("M", rms * z_axis)] + sites_2H[1:]
bonds_moved = bond_list(sites_moved)
mix_moved = parity_coupling(hamiltonian(k0, bonds_moved))
shift_moved = gap_at_K(hamiltonian(K, bonds_moved)) - gap_K
assert mix_moved > 1e-3


def row(values):
    return " ".join(f"{v:.3f}" for v in values)


def cplx(value):
    return f"{value.real:+.4f} {value.imag:+.4f}i"


print(f"lattice constant a, height h, M-X bond: {a:.3f} {h:.3f} {bond:.4f} nm")
print(f"bond cosine n = h/bond, and 1-n^2: {n:.4f} {s2:.4f}")
print(f"on-site z2, xy & x2-y2, xz & yz: {row([e_z2, e_xy, e_xz])} eV")
print(f"on-site p_x & p_y, p_z: {row([e_px, e_pz])} eV")
print(f"V_pd sigma, pi: {row([V['pds'], V['pdp']])} eV")
print(f"V_dd sigma, pi, delta: {row([V['dds'], V['ddp'], V['ddd']])} eV")
print(f"V_pp sigma, pi: {row([V['pps'], V['ppp']])} eV")
print(f"error of angular formulas vs Gaussian integrals: {err_angular:.1e}")
print(f"mirror eigenvalues +1 and -1, counts: {n_even} {n_odd}")
print(f"random wavevectors tested: {len(random_k)}")
print(f"largest even-odd element, nearest hops: {worst:.1e} eV")
print(f"largest even-odd element, long-range hops: {worst_long:.1e} eV")
print(f"largest error of reduced blocks: {worst_block:.1e} eV")
print(f"real-space crystal: {N}x{N} cells, {len(levels)} levels, error {err_real:.1e} eV")
print(f"example wavevector k0: {k0[0]:.1f} {k0[1]:.1f} 1/nm")
print(f"k0 <z2|H|p_z top>: {cplx(H0[0, 7])} eV")
print(f"k0 <z2|H|p_z bottom>: {cplx(H0[0, 10])} eV")
print(f"k0 <z2|H|even p_z>: {cplx(H0U[0, 5])} eV")
print(f"k0 |<z2|H|odd p_z>|: {abs(H0U[0, 10]):.1e} eV")
print(f"k0 six even levels: {row(even0)} eV")
print(f"k0 five odd levels: {row(odd0)} eV")
print(f"k0 largest coupling with wrong p_z sign: {mix_wrong:.3f} eV")
print(f"k0 largest coupling in octahedral stacking: {mix_1T:.3f} eV")
print(f"Gamma diagonal z2, even p_z: {g_d:.4f} {g_p:.4f} eV")
print(f"Gamma coupling magnitude z2 - even p_z: {abs(g_c):.4f} eV")
print(f"Gamma 2x2 levels low, high: {g_low:.4f} {g_high:.4f} eV")
print(f"Gamma lone odd p_z level: {g_alone:.4f} eV")
print(f"K point |K|: {K[0]:.3f} 1/nm")
print(f"K band 7, band 8, gap: {row([EK[6], EK[7], gap_K])} eV")
print(f"K mirror parity of bands 7 and 8: {parity_K[0]:+.3f} {parity_K[1]:+.3f}")
print(f"24x24 grid, even bands among lowest 7, min max: {filled_even.min()} {filled_even.max()}")
print(f"grid even band 4 top, even band 5 bottom: {row([E_even[:, 3].max(), E_even[:, 4].min()])} eV")
print(f"grid odd band 3 top, odd band 4 bottom: {row([E_odd[:, 2].max(), E_odd[:, 3].min()])} eV")
print(f"grid band 8 bottom minus band 7 top: {gap_grid:.3f} eV")
print(f"spin-orbit strengths metal, chalcogen (rough): {lam_M:.3f} {lam_X:.3f} eV")
print(f"K spin splitting of band 7, band 8: {1e3*split_v:.2f} {1e3*split_c:.2f} meV")
print(f"largest spin-flip even-odd element, real orbitals: {1e3*flip_coupling:.2f} meV")
print(f"K largest edge shift from spin-flip part: {1e3*flip_shift:.3f} meV")
print(f"perpendicular field: {field/1e8:.1f} MV/cm")
print(f"field even-odd coupling e*F*h: {1e3*mix_field:.2f} meV")
print(f"K gap change from field: {1e6*shift_field:.2f} micro-eV")
print(f"K gap change ratio, doubled field: {shift_double/shift_field:.4f}")
print(f"oscillator energy, mass (rough): {quantum:.3f} eV, {mass_u:.0f} u")
print(f"temperature, kT: {temperature:.0f} K, {1e3*kT:.2f} meV")
print(f"rms local metal displacement (one cell): {rms:.5f} nm")
print(f"k0 even-odd coupling from displacement: {1e3*mix_moved:.1f} meV")
print(f"K gap change from displacement: {1e3*shift_moved:.3f} meV")
print("ALL CHECKS PASSED")
```

It prints:

```
lattice constant a, height h, M-X bond: 0.320 0.160 0.2444 nm
bond cosine n = h/bond, and 1-n^2: 0.6547 0.5714
on-site z2, xy & x2-y2, xz & yz: -1.100 -1.500 0.000 eV
on-site p_x & p_y, p_z: -3.600 -6.900 eV
V_pd sigma, pi: 3.700 -1.200 eV
V_dd sigma, pi, delta: -0.900 0.250 0.250 eV
V_pp sigma, pi: 1.200 -0.500 eV
error of angular formulas vs Gaussian integrals: 4.4e-16
mirror eigenvalues +1 and -1, counts: 6 5
random wavevectors tested: 300
largest even-odd element, nearest hops: 1.1e-15 eV
largest even-odd element, long-range hops: 1.7e-15 eV
largest error of reduced blocks: 8.0e-15 eV
real-space crystal: 4x4 cells, 176 levels, error 2.8e-14 eV
example wavevector k0: 3.0 5.0 1/nm
k0 <z2|H|p_z top>: +0.9454 -0.0032i eV
k0 <z2|H|p_z bottom>: -0.9454 +0.0032i eV
k0 <z2|H|even p_z>: +1.3370 -0.0045i eV
k0 |<z2|H|odd p_z>|: 1.2e-16 eV
k0 six even levels: -11.006 -6.468 -4.472 -1.806 0.993 1.999 eV
k0 five odd levels: -8.784 -6.247 -3.883 3.369 4.906 eV
k0 largest coupling with wrong p_z sign: 3.327 eV
k0 largest coupling in octahedral stacking: 2.959 eV
Gamma diagonal z2, even p_z: -1.3250 -11.1000 eV
Gamma coupling magnitude z2 - even p_z: 1.8307 eV
Gamma 2x2 levels low, high: -11.4316 -0.9934 eV
Gamma lone odd p_z level: -8.7000 eV
K point |K|: 13.090 1/nm
K band 7, band 8, gap: -0.948 0.764 1.712 eV
K mirror parity of bands 7 and 8: +1.000 +1.000
24x24 grid, even bands among lowest 7, min max: 4 4
grid even band 4 top, even band 5 bottom: -0.948 0.764 eV
grid odd band 3 top, odd band 4 bottom: -3.615 3.300 eV
grid band 8 bottom minus band 7 top: 1.712 eV
spin-orbit strengths metal, chalcogen (rough): 0.080 0.050 eV
K spin splitting of band 7, band 8: 160.40 11.31 meV
largest spin-flip even-odd element, real orbitals: 69.28 meV
K largest edge shift from spin-flip part: 0.878 meV
perpendicular field: 1.0 MV/cm
field even-odd coupling e*F*h: 16.00 meV
K gap change from field: 11.90 micro-eV
K gap change ratio, doubled field: 4.0000
oscillator energy, mass (rough): 0.050 eV, 40 u
temperature, kT: 300 K, 25.85 meV
rms local metal displacement (one cell): 0.00374 nm
k0 even-odd coupling from displacement: 159.2 meV
K gap change from displacement: 1.243 meV
ALL CHECKS PASSED
```
